# Frequency Spacing and Nyquist Limit of a Sampled Resist Edge: verification in Python

```python
"""
Result under test: N samples at pitch dx, with record length L = N*dx, have
discrete Fourier frequencies spaced by 1/L and a Nyquist limit of 1/(2*dx).
For dx = 1 nm and N = 2000 these are 0.0005/nm and 0.5/nm (cycles per nm).

Symbols: sigma = rms edge roughness, xi = correlation length,
a = exp(-dx/xi), spectrum = two-sided power spectral density in nm^3,
noise = rms edge-detection error, spot = standard deviation of beam blur.
The roughness, noise and blur values are assumed inputs, chosen to illustrate
a resist edge viewed by a scanning electron microscope.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

dx = 1.0
N = 2000
L = N * dx
spacing = 1 / L
nyquist = 1 / (2 * dx)
x = dx * np.arange(N)
sigma, xi = 1.5, 20.0
noise, spot = 0.5, 1.0
a = np.exp(-dx / xi)
rng = np.random.default_rng(7)


def centred_overlap(delta, count, pitch):
    """Overlap sum of two complex waves with frequencies differing by delta."""
    positions = pitch * (np.arange(count) - (count - 1) / 2)
    return np.sum(np.cos(2 * np.pi * delta * positions))


def first_null(count, pitch):
    """First frequency difference at which two complex waves are orthogonal."""
    trial = np.linspace(0, 0.0003, 31)
    assert all(centred_overlap(d, count, pitch) > 0 for d in trial)
    return brentq(centred_overlap, 0.0003, 0.0007,
                  args=(count, pitch), xtol=1e-15)


# Frequency spacing from explicit overlaps, including the end-point variant.
null_2000 = first_null(N, dx)
null_2001 = first_null(N + 1, dx)
null_scaled = first_null(N, 1.01 * dx)
assert abs(null_2000 - spacing) < 1e-11
assert abs(null_2001 - 1 / ((N + 1) * dx)) < 1e-11
assert abs(null_scaled - spacing / 1.01) < 1e-11
half_bin_power = (centred_overlap(spacing / 2, N, dx) / N) ** 2
assert abs(half_bin_power - 4 / np.pi**2) < 1e-6


# Nyquist limit from counting sign changes of sampled waves.
def apparent_frequency(frequency):
    wave = np.cos(2 * np.pi * frequency * x + 0.3)
    changes = np.count_nonzero(wave * np.roll(wave, -1) < 0)
    return changes / (2 * L)


scan = np.arange(1, N) / L
apparent = np.array([apparent_frequency(f) for f in scan])
expected = np.where(scan <= nyquist, scan, 1 / dx - scan)
assert np.max(np.abs(apparent - expected)) < 1e-12
highest_apparent = apparent.max()
assert abs(highest_apparent - nyquist) < 1e-12

# At the limit, amplitude and phase are not separately recoverable.
wave_a = np.cos(2 * np.pi * nyquist * x + np.pi / 3)
wave_b = 0.5 * np.cos(2 * np.pi * nyquist * x)
assert np.max(np.abs(wave_a - wave_b)) < 1e-10

# Constant, cosine-sine pairs and alternating wave form an orthogonal basis.
inner = np.arange(1, N // 2) / L
angles = 2 * np.pi * np.outer(inner, x)
basis = np.vstack([np.ones(N), np.cos(angles), np.sin(angles),
                   np.cos(2 * np.pi * nyquist * x)])
gram = basis @ basis.T
norms = np.diag(gram).copy()
off_diagonal = gram - np.diag(norms)
assert basis.shape == (N, N)
assert np.max(np.abs(off_diagonal)) < 1e-6
assert norms.min() > 0.49 * N

# A ripple above the limit appears at its folded frequency.
ripple_in, ripple_amp = 0.8, 0.3
ripple_edge = (np.cos(2 * np.pi * 0.025 * x)
               + ripple_amp * np.cos(2 * np.pi * ripple_in * x))
amplitudes = 2 * np.abs(np.fft.rfft(ripple_edge)) / N
strong = np.flatnonzero(amplitudes > 0.1)
ripple_out = strong[-1] / L
ripple_seen = amplitudes[strong[-1]]
assert len(strong) == 2
assert abs(ripple_out - (1 / dx - ripple_in)) < 1e-12
assert abs(ripple_seen - ripple_amp) < 1e-9

# One-sided power sum equals the variance for an arbitrary rough record.
record = np.convolve(rng.normal(size=N + 30), np.ones(31) / 31, "valid")
power = dx / N * np.abs(np.fft.rfft(record)) ** 2
one_sided_sum = spacing * (2 * power[1:-1].sum() + power[-1])
assert abs(one_sided_sum / np.var(record) - 1) < 1e-11


# Spectrum of an exponentially correlated edge.
def spectrum(f):
    return 2 * sigma**2 * xi / (1 + (2 * np.pi * f * xi) ** 2)


def folded_spectrum(f):
    return (sigma**2 * dx * (1 - a**2)
            / (1 - 2 * a * np.cos(2 * np.pi * f * dx) + a**2))


for f in (0.01, 0.05, 0.2):
    integral = 2 * quad(lambda r: sigma**2 * np.exp(-r / xi), 0, 30 * xi,
                        weight="cos", wvar=2 * np.pi * f, limit=300)[0]
    assert abs(integral / spectrum(f) - 1) < 1e-6
images = np.arange(-100000, 100001) / dx
for f in (spacing, 0.1, nyquist):
    image_sum = spectrum(f + images).sum()
    assert abs(image_sum / folded_spectrum(f) - 1) < 2e-5
beyond = 2 / np.pi * np.arctan(dx / (np.pi * xi))
beyond_quad = 2 * quad(spectrum, nyquist, np.inf)[0] / sigma**2
assert abs(beyond_quad / beyond - 1) < 1e-6
fold_ratio = folded_spectrum(nyquist) / spectrum(nyquist)
assert abs(fold_ratio / (np.pi**2 / 4) - 1) < 0.002

# Finite length: variance of the mean and leakage from the full covariance.
covariance = sigma**2 * np.exp(-np.abs(x[:, None] - x[None, :]) / xi)
mean_loss = ((1 + a) / (N * (1 - a))
             - 2 * a * (1 - a**N) / (N**2 * (1 - a) ** 2))
assert abs(covariance.mean() / sigma**2 / mean_loss - 1) < 1e-9
measured_sigma = sigma * np.sqrt(1 - mean_loss)


def expected_power(f):
    wave = np.exp(2j * np.pi * f * x)
    return dx / N * np.real(np.vdot(wave, covariance @ wave))


leak_low = expected_power(spacing) / folded_spectrum(spacing) - 1
leak_high = expected_power(nyquist) / folded_spectrum(nyquist) - 1
# Correlated ends alter the mean spectrum by order xi/L, here one percent.
assert max(abs(leak_low), abs(leak_high)) < 0.02

# Independent detection errors produce a flat floor.
floor = noise**2 * dx
errors = noise * rng.normal(size=(300, N))
error_power = dx / N * np.abs(np.fft.rfft(errors, axis=1)[:, 1:-1]) ** 2
# Sampling error of this average is about 0.2 percent.
assert abs(error_power.mean() / floor - 1) < 0.01
band_means = [part.mean() for part in np.array_split(error_power, 3, axis=1)]
assert np.max(np.abs(np.array(band_means) / floor - 1)) < 0.02


# Gaussian averaging along the edge reduces wave power.
def blur_power(f):
    return np.exp(-(2 * np.pi * f * spot) ** 2)


for f in (0.05, 0.15, 0.3):
    amplitude = quad(lambda r: np.exp(-r**2 / (2 * spot**2))
                     * np.cos(2 * np.pi * f * r)
                     / (spot * np.sqrt(2 * np.pi)), -10 * spot, 10 * spot)[0]
    assert abs(amplitude**2 / blur_power(f) - 1) < 1e-6


def blurred_spectrum(f):
    shifted = f + np.arange(-3, 4) / dx
    return np.sum(spectrum(shifted) * blur_power(shifted))


cross_sharp = brentq(lambda f: folded_spectrum(f) - floor, 0.001, nyquist)
cross_blur = brentq(lambda f: blurred_spectrum(f) - floor, 0.001, nyquist)
assert cross_blur < cross_sharp < nyquist

print(f"Sample pitch: {dx:.1f} nm")
print(f"Number of samples: {N}")
print(f"Record length: {L:.0f} nm")
print(f"Frequency spacing 1/L: {spacing:.6f} cycles/nm")
print(f"Spacing found from wave overlap: {null_2000:.8f} cycles/nm")
print(f"Frequency spacing, converted: {1000*spacing:.3f} cycles/um")
print(f"Nyquist limit: {nyquist:.3f} cycles/nm")
print(f"Highest apparent frequency in scan: {highest_apparent:.3f} cycles/nm")
print(f"Nyquist limit, converted: {1000*nyquist:.1f} cycles/um")
print(f"Angular spacing: {2*np.pi*spacing:.7f} rad/nm")
print(f"Angular Nyquist limit: {2*np.pi*nyquist:.5f} rad/nm")
print(f"Longest nonconstant grid wavelength: {1/spacing:.0f} nm")
print(f"Wavelength at Nyquist limit: {1/nyquist:.1f} nm")
print(f"Nonnegative grid frequencies: {len(power)}")
print(f"Independent real waves: {len(basis)}")
print(f"Spacing with 2001 samples: {null_2001:.8f} cycles/nm")
print(f"Top grid frequency, 2001 samples: {(N//2)*null_2001:.6f} cycles/nm")
print(f"Half-bin wave, power in each neighbour: {half_bin_power:.4f}")
print(f"Test ripple true frequency: {ripple_in:.3f} cycles/nm")
print(f"Test ripple apparent frequency: {ripple_out:.3f} cycles/nm")
print(f"Test ripple true wavelength: {1/ripple_in:.3f} nm")
print(f"Test ripple apparent wavelength: {1/ripple_out:.3f} nm")
print(f"Test ripple amplitude in and seen: {ripple_amp:.3f}, "
      f"{ripple_seen:.3f} nm")
print(f"Rough edge rms sigma: {sigma:.2f} nm")
print(f"Rough correlation length xi: {xi:.1f} nm")
print(f"Neighbour correlation a: {a:.6f}")
print(f"Variance fraction beyond Nyquist: {100*beyond:.3f} %")
print(f"Unfolded spectrum at Nyquist: {spectrum(nyquist):.5f} nm^3")
print(f"Folded spectrum at Nyquist: {folded_spectrum(nyquist):.5f} nm^3")
print(f"Folded/unfolded ratio at Nyquist: {fold_ratio:.4f}")
print(f"Variance fraction lost with mean: {100*mean_loss:.3f} %")
print(f"Root of expected variance about mean: {measured_sigma:.4f} nm")
print(f"Leakage change at lowest frequency: {100*leak_low:.2f} %")
print(f"Leakage change at Nyquist: {100*leak_high:.2f} %")
print(f"Rough detection error rms: {noise:.2f} nm")
print(f"Detection noise floor: {floor:.3f} nm^3")
print(f"Noise/folded edge power at Nyquist: "
      f"{floor/folded_spectrum(nyquist):.2f}")
print(f"Edge meets noise, no blur: {cross_sharp:.4f} cycles/nm")
print(f"Rough beam blur standard deviation: {spot:.2f} nm")
print(f"Blur power factor at 0.1 cycles/nm: {blur_power(0.1):.4f}")
print(f"Blur power factor at Nyquist: {blur_power(nyquist):.3e}")
print(f"Edge meets noise, with blur: {cross_blur:.4f} cycles/nm")
print(f"Wavelength at blurred crossing: {1/cross_blur:.2f} nm")
print(f"Spacing if true pitch is 1% larger: {null_scaled:.8f} cycles/nm")
print(f"Nyquist if true pitch is 1% larger: "
      f"{1/(2*1.01*dx):.5f} cycles/nm")
print("checks complete")
```

It prints:

```
Sample pitch: 1.0 nm
Number of samples: 2000
Record length: 2000 nm
Frequency spacing 1/L: 0.000500 cycles/nm
Spacing found from wave overlap: 0.00050000 cycles/nm
Frequency spacing, converted: 0.500 cycles/um
Nyquist limit: 0.500 cycles/nm
Highest apparent frequency in scan: 0.500 cycles/nm
Nyquist limit, converted: 500.0 cycles/um
Angular spacing: 0.0031416 rad/nm
Angular Nyquist limit: 3.14159 rad/nm
Longest nonconstant grid wavelength: 2000 nm
Wavelength at Nyquist limit: 2.0 nm
Nonnegative grid frequencies: 1001
Independent real waves: 2000
Spacing with 2001 samples: 0.00049975 cycles/nm
Top grid frequency, 2001 samples: 0.499750 cycles/nm
Half-bin wave, power in each neighbour: 0.4053
Test ripple true frequency: 0.800 cycles/nm
Test ripple apparent frequency: 0.200 cycles/nm
Test ripple true wavelength: 1.250 nm
Test ripple apparent wavelength: 5.000 nm
Test ripple amplitude in and seen: 0.300, 0.300 nm
Rough edge rms sigma: 1.50 nm
Rough correlation length xi: 20.0 nm
Neighbour correlation a: 0.951229
Variance fraction beyond Nyquist: 1.013 %
Unfolded spectrum at Nyquist: 0.02279 nm^3
Folded spectrum at Nyquist: 0.05624 nm^3
Folded/unfolded ratio at Nyquist: 2.4675
Variance fraction lost with mean: 1.980 %
Root of expected variance about mean: 1.4851 nm
Leakage change at lowest frequency: -0.99 %
Leakage change at Nyquist: 1.00 %
Rough detection error rms: 0.50 nm
Detection noise floor: 0.250 nm^3
Noise/folded edge power at Nyquist: 4.45
Edge meets noise, no blur: 0.1571 cycles/nm
Rough beam blur standard deviation: 1.00 nm
Blur power factor at 0.1 cycles/nm: 0.6738
Blur power factor at Nyquist: 5.172e-05
Edge meets noise, with blur: 0.1157 cycles/nm
Wavelength at blurred crossing: 8.65 nm
Spacing if true pitch is 1% larger: 0.00049505 cycles/nm
Nyquist if true pitch is 1% larger: 0.49505 cycles/nm
checks complete
```
